# The Shiba transformation between the repulsive and attractive Hubbard models: a numerical check

```python
# Shiba transformation of the Hubbard model, tested on an open 2x3 cluster.
# Result under test: W H(U, mu, h) W^dagger = H(-U, h, mu), where
#   H = hopping + U sum (n_up-1/2)(n_dn-1/2) - mu sum (n-1) - h sum (n_up-n_dn)
# and W leaves c_up alone while c_dn,i -> eps_i c_dn,i^dagger.
# eps_i = +1 or -1 on the two sublattices. Energies are in units of t, k_B = 1.
# Neel order along z maps to a charge-density wave (CDW), Neel order along x
# to uniform s-wave pairing; these are degenerate when mu = 0 on the
# attractive side, and mu != 0 favours pairing.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.special import logsumexp

rng = np.random.default_rng(7)
positions = [(x, y) for y in range(2) for x in range(3)]
N = len(positions)
eps = np.array([(-1) ** (x + y) for x, y in positions])
t = 1.0
hopping = np.zeros((N, N))
for i, a in enumerate(positions):
    for j, b in enumerate(positions):
        if abs(a[0] - b[0]) + abs(a[1] - b[1]) == 1:
            hopping[i, j] = -t

# Fermion operators in the full Fock space (Jordan-Wigner strings)
lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
string = sp.diags([1.0, -1.0]).tocsr()


def annihilator(k):
    op = sp.identity(1, format="csr")
    for m in range(2 * N):
        factor = string if m < k else lower if m == k else sp.identity(2)
        op = sp.kron(op, factor, format="csr")
    return op


c_up = [annihilator(i) for i in range(N)]
c_dn = [annihilator(N + i) for i in range(N)]
dim = 4 ** N
one = sp.identity(dim, format="csr")
n_up = [(c.T @ c).tocsr() for c in c_up]
n_dn = [(c.T @ c).tocsr() for c in c_dn]
pair = [(c_dn[i] @ c_up[i]).tocsr() for i in range(N)]
s_plus = [(c_up[i].T @ c_dn[i]).tocsr() for i in range(N)]


def total(ops):
    result = sp.csr_matrix((dim, dim))
    for op in ops:
        result = result + op
    return result.tocsr()


def kinetic(matrix, c):
    return total([matrix[i, j] * (c[i].T @ c[j])
                  for i in range(N) for j in range(N) if matrix[i, j] != 0])


charge = total([n_up[i] + n_dn[i] - one for i in range(N)])
moment = total([n_up[i] - n_dn[i] for i in range(N)])
double = total([n_up[i] @ n_dn[i] for i in range(N)])
interaction = total([(n_up[i] - 0.5 * one) @ (n_dn[i] - 0.5 * one)
                     for i in range(N)])
neel_z = total([eps[i] * (n_up[i] - n_dn[i]) for i in range(N)])
neel_x = total([eps[i] * (s_plus[i] + s_plus[i].T) for i in range(N)])
cdw = total([eps[i] * (n_up[i] + n_dn[i] - one) for i in range(N)])
swave = total([pair[i] + pair[i].T for i in range(N)])


def hamiltonian(U, mu, h, T_up=hopping, T_dn=hopping):
    return (kinetic(T_up, c_up) + kinetic(T_dn, c_dn) + U * interaction
            - mu * charge - h * moment).tocsr()


def distance(A, B):
    return abs(A - B).max()


def commutator(A, B):
    return A @ B - B @ A


# The unitary W, built explicitly from fermion operators
count_up = np.rint(total(n_up).diagonal()).astype(int)
count_dn = np.rint(total(n_dn).diagonal()).astype(int)
parity = sp.diags((-1.0) ** (count_up + count_dn)).tocsr()
W = one
for i in range(N):
    W = W @ (c_dn[i].T - eps[i] * c_dn[i]) @ parity


def shiba(A):
    return W @ A @ W.T


assert distance(W @ W.T, one) < 1e-12
for i in range(N):
    assert distance(shiba(c_up[i]), c_up[i]) < 1e-12
    assert distance(shiba(c_dn[i]), eps[i] * c_dn[i].T) < 1e-12
    assert distance(shiba(s_plus[i]), eps[i] * pair[i].T) < 1e-12

U, mu, h = 4.0, 0.7, 0.3
H_rep, H_att = hamiltonian(U, mu, h), hamiltonian(-U, h, mu)
operator_error = distance(shiba(H_rep), H_att)
assert operator_error < 1e-11
assert distance(shiba(neel_z), cdw) < 1e-12
assert distance(shiba(neel_x), swave) < 1e-12

# Chemical potential in the unsymmetrized form U n_up n_dn - mu_bare n
mu_bare_rep, mu_bare_att = mu + U / 2, h - U / 2
for H, u, m, field, bare in ((H_rep, U, mu, h, mu_bare_rep),
                             (H_att, -U, h, mu, mu_bare_att)):
    plain = (kinetic(hopping, c_up) + kinetic(hopping, c_dn) + u * double
             - bare * total(n_up + n_dn) - field * moment
             + N * (u / 4 + m) * one)
    assert distance(H, plain) < 1e-11

# General Hermitian hopping: down-spin matrix becomes -eps_i eps_j T_ji
R = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))
R = R + R.conj().T
np.fill_diagonal(R, 0)
R_dn = -np.outer(eps, eps) * R.T
assert distance(shiba(hamiltonian(U, mu, h, R, R)),
                hamiltonian(-U, h, mu, R, R_dn)) < 1e-10

# Pseudospin algebra: mu breaks the symmetry, a Zeeman field does not
eta_plus = total([eps[i] * pair[i].T for i in range(N)])
assert distance(shiba(total(s_plus)), eta_plus) < 1e-12
assert distance(commutator(H_att, eta_plus), -2 * h * eta_plus) < 1e-11
generator = -0.5 * (eta_plus - eta_plus.T)   # equals -i eta_y
assert distance(commutator(generator, cdw), swave) < 1e-12
assert distance(commutator(generator, swave), -cdw) < 1e-12

# Thermal averages by full diagonalization in sectors of fixed N_up, N_dn
sectors = [np.flatnonzero((count_up == a) & (count_dn == b))
           for a in range(N + 1) for b in range(N + 1)]


def block(A, index):
    return A.tocsr()[index][:, index]


def thermal(H, observables, beta):
    energies, values = [], []
    for index in sectors:
        E, V = np.linalg.eigh(block(H, index).toarray())
        energies.append(E)
        values.append(np.array([np.einsum("ij,ij->j", V, block(O, index) @ V)
                                for O in observables]).reshape(-1, len(E)))
    E = np.concatenate(energies)
    logZ = logsumexp(-beta * E)
    return logZ, np.concatenate(values, axis=1) @ np.exp(-beta * E - logZ)


temperature = 0.25
beta = 1 / temperature
local = [charge / N, moment / N, double / N]
logZ_rep, (x_rep, m_rep, d_rep) = thermal(H_rep, local, beta)
logZ_att, (x_att, m_att, d_att) = thermal(H_att, local, beta)
up_att = (1 + x_att + m_att) / 2
assert abs(logZ_rep - logZ_att) < 1e-9
assert abs(x_rep - m_att) < 1e-9 and abs(m_rep - x_att) < 1e-9
assert abs(d_rep - (up_att - d_att)) < 1e-9
assert abs(x_rep - m_rep) > 1e-3   # the exchange is not trivial here

print("2x3 open cluster: sites =", N, " Fock dimension =", dim)
print(f"t = {t:.1f}, |U| = {U:.1f} t, temperature = {temperature:.2f} t")
print(f"largest element of W H W^+ - H' = {operator_error:.1e} t")
print("Thermal averages per site (dimensionless)")
for name, u, a, b, z, x, m, d, bare in (
        ("repulsive", U, mu, h, logZ_rep, x_rep, m_rep, d_rep, mu_bare_rep),
        ("attractive", -U, h, mu, logZ_att, x_att, m_att, d_att, mu_bare_att)):
    print(f" {name}: U = {u:.1f} t, mu = {a:.1f} t, h = {b:.1f} t,"
          f" bare mu = {bare:.1f} t")
    print(f"  ln Z (whole cluster) = {z:.6f}, n-1 = {x:.6f},"
          f" n_up-n_dn = {m:.6f}, double occ. = {d:.6f}")
print(f" n_up (attractive) = {up_att:.6f},"
      f" n_up - double occ. = {up_att - d_att:.6f}")

# Structure factors <O^2>/N of the competing orders
neel_squares = [neel_z @ neel_z / N, neel_x @ neel_x / N]
attractive_squares = [cdw @ cdw / N, swave @ swave / N]
print("Structure factors <O^2>/N (dimensionless), attractive | repulsive")
for mu_a, h_a in ((0.0, 0.0), (0.0, 0.7), (0.3, 0.0)):
    _, (C, P) = thermal(hamiltonian(-U, mu_a, h_a), attractive_squares, beta)
    _, (Sz, Sx) = thermal(hamiltonian(U, h_a, mu_a), neel_squares, beta)
    assert abs(C - Sz) < 1e-8 and abs(P - Sx) < 1e-8
    if mu_a == 0:
        assert abs(C - P) < 1e-8
    else:
        assert P > C + 1e-3
    print(f" attractive mu = {mu_a:.1f} t, h = {h_a:.1f} t: CDW = {C:.5f},"
          f" pairing = {P:.5f} | Neel z = {Sz:.5f}, Neel x = {Sx:.5f}")

# Ground states with a pinning field
start = rng.normal(size=dim)


def ground(H):
    E, V = eigsh(H, k=1, which="SA", v0=start, ncv=60, tol=0)
    return E[0], V[:, 0]


pin = 0.1
H0_rep, H0_att = hamiltonian(U, 0, 0), hamiltonian(-U, 0, 0)
pinned = {}
print(f"Ground states with pinning field {pin:.1f} t, mu = h = 0")
for name, H, O in (("Neel z, U > 0", H0_rep, neel_z),
                   ("Neel x, U > 0", H0_rep, neel_x),
                   ("CDW, U < 0", H0_att, cdw),
                   ("pairing, U < 0", H0_att, swave)):
    E, psi = ground(H - pin * O)
    pinned[name] = (E, psi @ (O @ psi) / N)
    print(f" {name}: energy = {E:.6f} t, order per site = {pinned[name][1]:.6f}")
reference = pinned["Neel z, U > 0"]
for value in pinned.values():
    assert np.allclose(value, reference, atol=1e-7, rtol=0)
angle = np.pi / 3
E, psi = ground(H0_att - pin * (np.cos(angle) * cdw + np.sin(angle) * swave))
cdw_part, pair_part = psi @ (cdw @ psi) / N, psi @ (swave @ psi) / N
assert abs(E - reference[0]) < 1e-7
assert abs(cdw_part - reference[1] * np.cos(angle)) < 1e-6
assert abs(pair_part - reference[1] * np.sin(angle)) < 1e-6
print(f" mixed pin at {np.degrees(angle):.0f} degrees: energy = {E:.6f} t,"
      f" CDW = {cdw_part:.6f}, pairing = {pair_part:.6f}")

# Lifting of the degeneracy: triplet sums against pinned-energy curvature
half = np.flatnonzero((count_up == N // 2) & (count_dn == N // 2))
levels, V = np.linalg.eigh(block(H0_att, half).toarray())
weights = (V.T @ (block(cdw, half) @ V[:, 0]))[1:] ** 2
omega = levels[1:] - levels[0]
active = weights > 1e-10
weights, omega = weights[active], omega[active]
mu_small = 0.1
chi_cdw = 2 * np.sum(weights / omega)
chi_pair = 2 * np.sum(weights * omega / (omega ** 2 - 4 * mu_small ** 2))
H_small = hamiltonian(-U, mu_small, 0)
E_small, psi_small = ground(H_small)
assert abs(E_small - levels[0]) < 1e-9
assert np.linalg.norm(eta_plus @ psi_small) < 1e-6
assert np.linalg.norm(eta_plus.T @ psi_small) < 1e-6
assert 2 * mu_small < omega.min()


def curvature(O, step=0.002):
    coarse, fine = [-2 * (ground(H_small - s * O)[0] - E_small) / s ** 2
                    for s in (2 * step, step)]
    return (4 * fine - coarse) / 3   # removes the leading step error


chi_cdw_fd, chi_pair_fd = curvature(cdw), curvature(swave)
assert abs(chi_cdw_fd / chi_cdw - 1) < 1e-4
assert abs(chi_pair_fd / chi_pair - 1) < 1e-4
assert chi_pair_fd > chi_cdw_fd
print(f"Attractive ground state, mu = {mu_small:.1f} t, h = 0")
print(f" energy without pin = {E_small:.6f} t,"
      f" lowest active triplet = {omega.min():.5f} t")
print(f" CDW susceptibility: sum = {chi_cdw:.4f}, curvature ="
      f" {chi_cdw_fd:.4f} (1/t, whole cluster)")
print(f" pairing susceptibility: sum = {chi_pair:.4f}, curvature ="
      f" {chi_pair_fd:.4f} (1/t, whole cluster)")
print(f" ratio pairing/CDW = {chi_pair / chi_cdw:.4f}")

# A bond with real hopping inside one sublattice destroys the simple map
t_diagonal = 0.5
frustrated = hopping.copy()
first, second = positions.index((0, 0)), positions.index((1, 1))
assert eps[first] == eps[second]
frustrated[first, second] = frustrated[second, first] = -t_diagonal
F_rep = hamiltonian(U, mu, h, frustrated, frustrated)
F_same = hamiltonian(-U, h, mu, frustrated, frustrated)
F_flip = hamiltonian(-U, h, mu, frustrated,
                     -np.outer(eps, eps) * frustrated.T)
z_rep, z_same, z_flip = [thermal(F, [one], beta)[0]
                         for F in (F_rep, F_same, F_flip)]
assert abs(z_rep - z_same) > 1e-3
assert abs(z_rep - z_flip) < 1e-9
print(f"One diagonal bond, matrix element -{t_diagonal:.1f} t, ln Z (whole cluster)")
print(f" repulsive = {z_rep:.6f}, attractive same hopping = {z_same:.6f}")
print(f" attractive, diagonal bond reversed for down spin = {z_flip:.6f}")
print("verified")
```

Running it gives:

```
2x3 open cluster: sites = 6  Fock dimension = 4096
t = 1.0, |U| = 4.0 t, temperature = 0.25 t
largest element of W H W^+ - H' = 8.9e-16 t
Thermal averages per site (dimensionless)
 repulsive: U = 4.0 t, mu = 0.7 t, h = 0.3 t, bare mu = 2.7 t
  ln Z (whole cluster) = 40.402835, n-1 = 0.051900, n_up-n_dn = 0.284686, double occ. = 0.128269
 attractive: U = -4.0 t, mu = 0.3 t, h = 0.7 t, bare mu = -1.7 t
  ln Z (whole cluster) = 40.402835, n-1 = 0.284686, n_up-n_dn = 0.051900, double occ. = 0.540024
 n_up (attractive) = 0.668293, n_up - double occ. = 0.128269
Structure factors <O^2>/N (dimensionless), attractive | repulsive
 attractive mu = 0.0 t, h = 0.0 t: CDW = 2.02162, pairing = 2.02162 | Neel z = 2.02162, Neel x = 2.02162
 attractive mu = 0.0 t, h = 0.7 t: CDW = 1.82385, pairing = 1.82385 | Neel z = 1.82385, Neel x = 1.82385
 attractive mu = 0.3 t, h = 0.0 t: CDW = 1.37848, pairing = 1.95575 | Neel z = 1.37848, Neel x = 1.95575
Ground states with pinning field 0.1 t, mu = h = 0
 Neel z, U > 0: energy = -9.841223 t, order per site = 0.581410
 Neel x, U > 0: energy = -9.841223 t, order per site = 0.581410
 CDW, U < 0: energy = -9.841223 t, order per site = 0.581410
 pairing, U < 0: energy = -9.841223 t, order per site = 0.581410
 mixed pin at 60 degrees: energy = -9.841223 t, CDW = 0.290705, pairing = 0.503516
Attractive ground state, mu = 0.1 t, h = 0
 energy without pin = -9.619321 t, lowest active triplet = 0.39675 t
 CDW susceptibility: sum = 62.4789, curvature = 62.4789 (1/t, whole cluster)
 pairing susceptibility: sum = 83.1957, curvature = 83.1954 (1/t, whole cluster)
 ratio pairing/CDW = 1.3316
One diagonal bond, matrix element -0.5 t, ln Z (whole cluster)
 repulsive = 40.550141, attractive same hopping = 40.388036
 attractive, diagonal bond reversed for down spin = 40.550141
verified
```
